# Momentum-transfer cross section from phase-shift differences, with mobility and thermopower

## The situation

A heavily doped n-type GaAs film is cooled to 77 K. Its lattice vibrations are then weak, and the conduction electrons lose their drift mainly to the donor ions that supplied them. A small deflection hardly changes an electron's contribution to the current, whereas a reversal of direction changes its sign. The total cross section counts both alike, so it cannot set the resistance. Which combination of phase shifts does?

Take one isotropic parabolic band of mass \(m\), elastic scattering without spin dependence, and \(n_i\) independent, randomly placed central impurities per volume. Let the deviation from equilibrium be proportional to \(\cos\theta\), with \(\theta\) measured from the field. The Pauli factors cancel for elastic exchange, because \(F(1-F')-F'(1-F)=F-F'\) for occupations \(F,F'\). The collision loss is therefore

\[
n_i v\int |f(\gamma)|^2(\cos\theta-\cos\theta')\,d\Omega',
\]

where \(f\) is the scattering amplitude, \(v\) the speed and \(\gamma\) the deflection angle. Measured from the incoming direction, \(\cos\theta'=\cos\theta\cos\gamma+\sin\theta\sin\gamma\cos\phi\), and the last term vanishes on integration over \(\phi\). What remains is \(n_iv\sigma_{tr}\cos\theta\), so

\[
\frac1\tau=n_i v\,\sigma_{tr},\qquad
\sigma_{tr}=\int(1-\cos\gamma)|f(\gamma)|^2d\Omega .
\]

## First case: one wave, then two

Write \(U=2mV/\hbar^2\). The regular radial solutions obey

\[
u_l''=\left[\frac{l(l+1)}{r^2}+U-k^2\right]u_l,\qquad
u_l\to\sin(kr-l\pi/2+\delta_l).
\]

The potential must fall fast enough for this asymptotic form to exist. The plane wave is \(\sum(2l+1)i^lj_lP_l\), with \(j_l\to\sin X/(kr)\) and \(X=kr-l\pi/2\). The full wave is

\[
\psi=\sum_l(2l+1)i^l e^{i\delta_l}\frac{u_l}{kr}P_l(\cos\gamma).
\]

The factor \(e^{i\delta_l}\) is fixed by requiring that the scattered part contain no incoming wave:

\[
e^{i\delta_l}\sin(X+\delta_l)-\sin X
=\frac{e^{iX}(e^{2i\delta_l}-1)}{2i}
=e^{iX}e^{i\delta_l}\sin\delta_l .
\]

Since \(i^le^{iX}=e^{ikr}\), the coefficient of \(e^{ikr}/r\) is

\[
f=\frac1k\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(x),\qquad x=\cos\gamma .
\]

With \(\delta_0\) alone, scattering is isotropic and \(\sigma_{tr}=\sigma_{tot}=(4\pi/k^2)\sin^2\delta_0\).

Now add \(\delta_1\), and abbreviate \(s_l=\sin\delta_l\):

\[
k^2|f|^2=s_0^2+9s_1^2x^2+6s_0s_1x\cos(\delta_0-\delta_1).
\]

Multiply by \(2\pi(1-x)\) and integrate from \(-1\) to 1. Odd powers of \(x\) vanish and \(\int x^2dx=2/3\), so

\[
\sigma_{tr}=\frac{4\pi}{k^2}\left[s_0^2+3s_1^2-2s_0s_1\cos(\delta_0-\delta_1)\right].
\]

To simplify this, set \(d=a-b\) and use \(\sin a=\sin b\cos d+\cos b\sin d\). Completing the square gives

\[
\begin{aligned}
&\sin^2a+\sin^2b-2\sin a\sin b\cos d\\
&=(\sin a-\sin b\cos d)^2+\sin^2b\,\sin^2d\\
&=(\cos^2b+\sin^2b)\sin^2d=\sin^2(a-b).
\end{aligned}
\]

Thus

\[
\sigma_{tr}=\frac{4\pi}{k^2}\left[\sin^2(\delta_0-\delta_1)+2\sin^2\delta_1\right].
\]

The limit \(\delta_1=0\) restores the isotropic result. The pattern suggests weights \(l+1\) and differences between neighbours, with \(\delta_2=0\) closing the series.

## All partial waves

Orthogonality, \(\int P_lP_{l'}dx=2\delta_{ll'}/(2l+1)\), gives

\[
\sigma_{tot}=\frac{4\pi}{k^2}\sum_l(2l+1)s_l^2 .
\]

For the cosine part use \((2l+1)xP_l=(l+1)P_{l+1}+lP_{l-1}\). Only neighbouring waves couple:

\[
\int_{-1}^{1}xP_lP_{l+1}dx=\frac{2(l+1)}{(2l+1)(2l+3)} .
\]

Each pair appears twice in \(|f|^2\), as complex conjugates, which supplies \(2\cos(\delta_l-\delta_{l+1})\). The factors \((2l+1)(2l+3)\) cancel:

\[
\int\cos\gamma\,|f|^2d\Omega=
\frac{8\pi}{k^2}\sum_l(l+1)s_ls_{l+1}\cos(\delta_l-\delta_{l+1}).
\]

The total must be regrouped into the same pairs. For a series cut at \(L\),

\[
\sum_{l=0}^{L}(2l+1)s_l^2=
\sum_{l=0}^{L-1}(l+1)(s_l^2+s_{l+1}^2)+(L+1)s_L^2 ,
\]

because an interior \(s_l^2\) receives \(l+1\) from its own pair and \(l\) from the previous one. If \(\sum(2l+1)s_l^2\) converges, its terms tend to zero, and so does the end term. The identity above then applies to every pair:

\[
\boxed{\sigma_{tr}=\frac{4\pi}{k^2}\sum_{l=0}^{\infty}(l+1)\sin^2(\delta_l-\delta_{l+1})}
\]

As a test, five random sets of thirteen phase shifts between −1.5 and 1.5 rad were inserted in \(f\), and the angular integral was done numerically. It agreed with the sum to better than one part in \(10^{11}\).

A second limit shows what the differences mean. Let \(\delta_l=\delta\) for \(l\le L\) and zero beyond. Then \(\sigma_{tot}=(4\pi/k^2)(L+1)^2\sin^2\delta\), but only the edge contributes to \(\sigma_{tr}=(4\pi/k^2)(L+1)\sin^2\delta\). The ratio \(\sigma_{tr}/\sigma_{tot}=1/(L+1)\) is the mean of \(1-\cos\gamma\), so the scattering becomes more forward as \(L\) grows.

## The same sum as a force

Momentum lost by the beam must appear as a force on the impurity. For unit incident density, the lost forward momentum per time is \(\hbar kv\sigma_{tr}\), and the force is \(\langle\partial V/\partial z\rangle=\int|\psi|^2V'\cos\gamma\,d^3r\). Put \(\Delta_l=\delta_l-\delta_{l+1}\). The neighbouring waves in \(|\psi|^2\) carry \(2\,\mathrm{Re}(ie^{-i\Delta_l})=2\sin\Delta_l\). With the same angular integral as before,

\[
\hbar kv\,\sigma_{tr}=\frac{8\pi}{k^2}\sum_l(l+1)\sin\Delta_l
\int_0^\infty V'u_lu_{l+1}dr .
\]

To find the radial integral, let \(a=u_l\), \(b=u_{l+1}\), \(L=l+1\) and \(Q=U-k^2+L^2/r^2\). Since \(l(l+1)=L^2-L\) and \((l+1)(l+2)=L^2+L\),

\[
a''=(Q-L/r^2)a,\qquad b''=(Q+L/r^2)b .
\]

Consider \(W=a'b'-Qab+(L/r)(a'b-ab')\). Its three parts have the derivatives

\[
\begin{aligned}
(a'b')'&=Q(ab)'+\frac{L}{r^2}(a'b-ab'),\\
(-Qab)'&=-Q'ab-Q(ab)',\\
\left[\frac Lr(a'b-ab')\right]'&=-\frac{L}{r^2}(a'b-ab')-\frac{2L^2}{r^3}ab .
\end{aligned}
\]

With \(Q'=U'-2L^2/r^3\), the sum is \(W'=-U'ab\). At the origin \(a\sim r^L\) and \(b\sim r^{L+1}\), so \(W\to0\) even for a \(1/r\) core. Far away the phase of \(a\) exceeds that of \(b\) by \(\pi/2+\Delta_l\), and \(W\to k^2\cos(\pi/2+\Delta_l)=-k^2\sin\Delta_l\). Hence

\[
\int_0^\infty U'u_lu_{l+1}dr=k^2\sin\Delta_l .
\]

Inserting \(V'=\hbar^2U'/2m\) and dividing by \(\hbar kv=\hbar^2k^2/m\) returns the boxed sum. Each term is thus the force from the interference of two neighbouring waves.

## A screened donor and its weak limit

For a degenerate gas with slowly varying potential, linear Thomas–Fermi screening gives

\[
V=-\frac{e^2}{4\pi\epsilon_0\epsilon_r r}e^{-r/\lambda},\qquad
\frac1{\lambda^2}=\frac{e^2g(E_F)}{\epsilon_0\epsilon_r}=\frac{4k_F}{\pi a}.
\]

Here \(g=mk_F/(\pi^2\hbar^2)\) is the density of states with spin, and \(a=4\pi\epsilon_0\epsilon_r\hbar^2/(me^2)\) is the effective Bohr radius. Thus \(U=-(2/a)e^{-r/\lambda}/r\).

For weak coupling the wave inside the potential may be replaced by the incident wave. The far field of the source \(U\psi\) is then

\[
f_B=-\frac1{4\pi}\int e^{-i\mathbf q\cdot\mathbf r}U\,d^3r
=\frac2{aq}\int_0^\infty\sin(qr)e^{-r/\lambda}dr=\frac{2/a}{q^2+\lambda^{-2}} .
\]

Since \(w=q^2=2k^2(1-x)\),

\[
\sigma_{tr}^B=\frac{2\pi}{a^2k^4}\int_0^{4k^2}\frac{w\,dw}{(w+\lambda^{-2})^2}
=\frac{2\pi}{a^2k^4}\left[\ln(1+b)-\frac b{1+b}\right],
\]

with \(b=4k^2\lambda^2\) from here on. For small \(b\) the bracket is \(b^2/2\) and \(\sigma_{tr}^B=16\pi\lambda^4/a^2\), the isotropic result. For \(\lambda\to\infty\) it grows logarithmically: a bare Coulomb centre has no finite \(\sigma_{tr}\), and the sum needs screening.

Multiplying the donor potential by +0.02 and −0.02 and averaging the two phase-shift sums gave 0.999998 of the Born value. The average removes the first correction, which is odd in the potential.

## Numbers for the GaAs film

The inputs are rough typical values: \(m=0.067\) electron masses, \(\epsilon_r=12.9\), and \(2\times10^{18}\) cm⁻³ electrons with as many singly charged donors. GaAs suits the formula because its conduction-band minimum is nearly isotropic. These values give \(a=10.19\) nm, \(k_F=0.3898\) nm⁻¹, \(E_F=0.0864\) eV and \(\lambda=4.53\) nm.

The first phase shifts are 0.3506, 0.1337 and 0.0608 rad. The first term of the sum is

\[
\frac{4\pi}{(0.3898)^2}\sin^2(0.3506-0.1337)=3.83\ \text{nm}^2 .
\]

The force integral gives 0.2152 for this sine, as does the phase difference. The next terms are 0.879 and 0.240 nm², and the whole sum is 5.05 nm². In the force picture, interference between the s and p waves supplies 76% of it. The total cross section is 16.46 nm², 3.3 times larger, so \(1-\cos\gamma\) averages only 0.31 and fewer than a third of the events can turn the electron by more than 90° (integrating \(|f|^2\) over the backward hemisphere gives 8%). Doubling the integration step changes \(\sigma_{tr}\) by a fraction \(6\times10^{-8}\), and stopping at \(l=20\) instead of 30 by \(2\times10^{-10}\).

For the mobility, a field \(\mathcal E\) shifts the occupation by \(\delta F=e\mathcal E\tau v_zF_0'\), where \(F_0\) is the Fermi function and the prime an energy derivative. The current is \(e^2\mathcal E\tau v_F^2g/3\). With \(g=3n/(2E_F)\) this equals \(ne^2\tau\mathcal E/m\), so

\[
\mu_e=\frac{e\tau}{m}=\frac{e}{n_i\hbar k_F\sigma_{tr}} .
\]

With \(v_F=6.735\times10^5\) m/s,

\[
\frac1\tau=(2\times10^{24})(6.735\times10^5)(5.05\times10^{-18})
=6.80\times10^{12}\ \text{s}^{-1}.
\]

Thus \(\tau=0.147\) ps, the mean free path is \(\ell=99\) nm, and \(\mu_e\approx3860\) cm²/Vs.

The Born cross section is 4.39 nm² and its mobility 4440 cm²/Vs, 15% above the phase-shift result. Reversing the impurity charge at fixed density and screening length gives 3.67 nm² and 5310 cm²/Vs. The Born formula contains the squared potential and cannot distinguish the two signs. The mean of the attractive and repulsive cross sections, 4.36 nm², lies within 1% of the Born value, so the departure from Born is here mostly odd in the impurity charge.

## From one energy to the thermopower

Thermopower compares electrons just above and below the chemical potential \(\mu\). Add a temperature gradient along \(z\) to the Boltzmann equation:

\[
\delta F=-\tau v_z(-F_0')\left[e\mathcal E+\nabla\mu+\frac{E-\mu}{T}\nabla T\right].
\]

Define \(\sigma(E)=e^2\tau v^2g/3\) and \(e\mathcal E^*=e\mathcal E+\nabla\mu\). The current is then

\[
j=\frac1e\int\sigma(E)(-F_0')\left[e\mathcal E^*+\frac{E-\mu}{T}\nabla T\right]dE .
\]

Setting \(j=0\) gives

\[
S=\frac{\mathcal E^*}{\nabla T}=-\frac1{eT}
\frac{\int(E-\mu)\sigma(E)(-F_0')dE}{\int\sigma(E)(-F_0')dE}.
\]

At low temperature expand \(\sigma(E)\) to first order about \(\mu\simeq E_F\) and use \(\int(E-\mu)^2(-F_0')dE=\pi^2(k_BT)^2/3\). Because \(g\propto k^2/v\) and \(\tau\propto1/(v\sigma_{tr})\), the product \(\tau v^2g\) is proportional to \(k^2/\sigma_{tr}\). Hence

\[
S=-\frac{\pi^2k_B^2T}{3e}\left.\frac{d\ln(k^2/\sigma_{tr})}{dE}\right|_{E_F}.
\]

The length \(\lambda\) stays fixed in this derivative, since the whole electron gas sets it.

In the Born limit, differentiating the closed form gives

\[
\frac{d\ln(k^2/\sigma_{tr}^B)}{d\ln E}=3-\frac{b^2/(1+b)^2}{\ln(1+b)-b/(1+b)} .
\]

This is 1 for isotropic scattering (\(b\to0\)) and approaches 3 for large \(b\). Here \(b=12.5\) gives 2.49, while the phase shifts give 2.60. With \(k_BT=0.00664\) eV,

\[
S=-\frac{\pi^2}{3}(86.17\ \mu\text{V/K})\frac{0.00664}{0.0864}(2.60)
\approx-56.6\ \mu\text{V/K}.
\]

Repulsive centres at the same density and screening length give −51.4 μV/K. The sign of the impurity charge therefore enters the thermopower too, though less strongly than the mobility.

## What the model leaves out

**Thermal spread.** The full energy integrals at 77 K give 3970 cm²/Vs and −55.4 μV/K, changes of 3% and 2% in magnitude. Temperature lowers \(\lambda^{-2}\) by 0.5%.

**Screening.** In a large sphere of radius \(R\), the condition \(kR-l\pi/2+\delta_l=N\pi\), with integer \(N\), shows that the impurity adds \(\delta_l/\pi\) states below \(k\) per orbital and spin state. One donor charge must be neutralized, so \((2/\pi)\sum(2l+1)\delta_l=1\) at \(k_F\). The Thomas–Fermi potential gives 1.033. Shortening \(\lambda\) to 4.46 nm restores the sum and raises the mobility to 3920 cm²/Vs. An error of opposite sign comes from the slowly varying approximation: real screening weakens as the momentum transfer approaches \(2k_F\). Using the static Lindhard function instead raises the Born cross section by about 5%, and so lowers the mobility by a similar fraction.

**Band shape.** Take \(E(1+\alpha E)=\hbar^2k^2/2m\) with the rough estimate \(\alpha=0.58\) eV⁻¹. Replacing \(E\) by \(E-V\) to first order multiplies the coupling by \(1+2\alpha E\), which is 1.096 at the Fermi level. With the density fixed and the screening adjusted, the mobility falls by 14% to 3320 cm²/Vs and \(S\) becomes −57.6 μV/K. These values are rough. The dropped term \(\alpha V^2\) acts as an attractive \(1/r^2\) core, and keeping it lowers the mobility further to about 3070 cm²/Vs. The change in Bloch-state overlap, also omitted, weakens backward scattering; a simple Kane-type factor applied to the first-order result restores about half of the lost mobility. A two-band equation of Dirac form, which contains both effects, gives about 3500 cm²/Vs and −58.5 μV/K, so the net loss is nearer 7 to 9%. Even so, band shape gives the largest correction sized here for a film without compensation.

**Phonons and surfaces.** Unscreened golden-rule estimates put the polar-optical and deformation-potential acoustic rates at 1.5% and 1.2% of the impurity rate. At a diffuse surface, electrons leaving with direction cosine \(c\) lack a fraction \(e^{-z/(\ell c)}\) of their bulk current at depth \(z\). The bulk current has the weight \(\tfrac34(1-c^2)\) per unit \(c\), the depth integral of the exponential is \(\ell c\), and there are two surfaces. Averaging over a thick film of thickness \(d\) therefore gives a loss

\[
\frac{3\ell}{2d}\int_0^1(1-c^2)c\,dc=\frac{3\ell}{8d},
\]

or 3.7% for 1000 nm. A free GaAs surface is also depleted of electrons: a band bending near 0.75 eV empties about 23 nm, a further 2% of this film per surface, which lowers the sheet conductance and is not included. Phonon drag, which can add to \(S\), is not sized.

**Independent donors.** There are 0.78 donors per screening sphere, so the potentials overlap. For uncorrelated positions the cross terms \(e^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)}\) average to zero at \(\mathbf q\ne0\), and overlap does no harm at lowest order. Repeated scattering among donors is neglected; \(k_F\ell=39\) favours that neglect, though less strongly than it seems. The path between collisions, \(1/(n_i\sigma_{tot})\), is only 30 nm, so \(k_F\) times it is 12, and the root-mean-square random potential \((n_i\int V^2d^3r)^{1/2}\) is 27 meV, about 0.3 of \(E_F\). In a strongly disordered film, such as an amorphous oxide with \(k_F\ell\) near one, this justification is lost.

**Field.** The linear response also needs a small field: 670 V/cm already supplies \(k_BT\) over one mean free path. Elastic collisions do not remove this energy, so heating can set in at lower fields.

Real GaAs at this doping has mobilities of roughly a few thousand cm²/Vs, so the result has the right size. A real film may also break the assumption of no compensation. Suppose acceptors equal to 20% of the electron density are present, with the electron density and \(\lambda\) held fixed. Donors then number 1.2 per electron, and the scattering rate grows by

\[
\frac{1.2(5.05)+0.2(3.67)}{5.05}=1.35 ,
\]

which lowers the mobility from 3860 to about 2870 cm²/Vs. That exceeds any of the corrections above, so a measured mobility tests the scattering formula only if the compensation is known. The remaining values are in the numerical output.

## Computed results

```
effective mass / electron mass: 0.067
static, high-frequency permittivity: 12.9, 10.9
electron and donor density: 2.0e+18 cm^-3
temperature: 77 K; thickness: 1000 nm
gap: 1.5 eV; optical phonon: 0.036 eV
deformation potential: 8.0 eV; elastic constant: 1.4e+11 Pa
effective Bohr radius: 10.189 nm
Fermi wave number: 0.3898 nm^-1
Fermi energy: 0.08639 eV; kT: 0.00664 eV
Thomas-Fermi screening length: 4.531 nm
l, delta_l (rad), term of sigma_tr (nm^2), force-integral sine:
  0  0.35062  3.83054  0.21520
  1  0.13373  0.87865  0.07288
  2  0.06078  0.23997  0.03110
  3  0.02968  0.07069  0.01462
  4  0.01506  0.02164  0.00723
  5  0.00783  0.00677  0.00369
sigma_tr from phase differences: 5.05142 nm^2
sigma_tr from angular quadrature: 5.05142 nm^2
total cross section: 16.4572 nm^2
Born sigma_tr: 4.3927 nm^2
repulsive-centre sigma_tr: 3.6695 nm^2
weak coupling (factor 0.02), sum/Born: 0.999998
relative shift, doubled step: 5.8e-08
relative shift, largest l 20 instead of 30: 2.2e-10
Fermi velocity: 6.7349e+05 m/s
impurity scattering rate: 6.8041e+12 s^-1
relaxation time: 0.1470 ps; mean free path: 99.0 nm
mobility: 3858 cm^2/Vs
Born mobility: 4437 cm^2/Vs
repulsive-centre mobility: 5311 cm^2/Vs
d ln(k^2/sigma_tr)/d ln E at Fermi energy: 2.5989
thermopower, degenerate formula: -56.59 uV/K
thermopower, repulsive centres: -51.39 uV/K
chemical potential at temperature of use: 0.08597 eV
full Boltzmann mobility: 3968 cm^2/Vs
full Boltzmann thermopower: -55.43 uV/K
thermal factor on inverse square screening length: 0.9950
Friedel sum with Thomas-Fermi length: 1.0330
Friedel-adjusted screening length: 4.457 nm
  mobility: 3917 cm^2/Vs; thermopower: -56.48 uV/K
nonparabolicity: 0.580 eV^-1; mass factor: 1.0957
  mobility: 3317 cm^2/Vs; thermopower: -57.64 uV/K
optical phonon occupation: 0.00442
optical phonon rate / impurity rate: 0.0146
acoustic phonon rate / impurity rate: 0.0118
conductivity loss at diffuse surfaces: 3.71 %
Fermi wave number times mean free path: 38.6
donors per screening sphere: 0.779
field giving kT per mean free path: 670 V/cm
```
